# Charge current from a hot gate dot: four-state rate equations solved: verification in Python

```python
# Result under test: two capacitively coupled dots, a conductor dot s (leads
# L, R at temperature Ts) and a gate dot g (one reservoir at Tg), obey at zero
# bias   I/J = (e/E_C) * Lam,
#   Lam = (GL0*GR1 - GL1*GR0) / ((GL0+GR0)*(GL1+GR1)),
# so that I/J = e/E_C when GR0 = GL1 = 0 (optimal energy selection).
# I: charge current from L to R; J: heat current leaving the gate reservoir;
# E_C: interaction energy of the two dots; Gln: tunnel rate of lead l when the
# gate dot holds n carriers; gate_rates[n]: gate rate when dot s holds n.
# Energies are in meV and rates in 1/ns in the example; tests use pure numbers.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def fermi(energy, kT):
    return expit(-energy / kT)


def stationary(eps_s, eps_g, E_C, kTs, kTg, lead_rates, gate_rates,
               bias=0.0, degeneracy=1):
    """Enumerate all jumps, solve for the steady state, count the currents.
    bias = mu_R - mu_L. Returned fluxes and heats leave the reservoirs."""
    mu = {"L": -bias / 2, "R": bias / 2, "g": 0.0}
    states = [(0, 0), (1, 0), (1, 1), (0, 1)]          # (n_s, n_g)
    jumps = []
    for n in (0, 1):
        for lead in ("L", "R"):
            jumps.append(((0, n), (1, n), lead, eps_s + n * E_C,
                          kTs, lead_rates[lead][n]))
        jumps.append(((n, 0), (n, 1), "g", eps_g + n * E_C,
                      kTg, gate_rates[n]))
    generator = np.zeros((4, 4))
    moves = []
    for empty, full, res, energy, kT, rate in jumps:
        occ = fermi(energy - mu[res], kT)
        a, b = states.index(empty), states.index(full)
        moves.append((a, b, rate * degeneracy * occ, res, 1, energy - mu[res]))
        moves.append((b, a, rate * (1 - occ), res, -1, energy - mu[res]))
    for start, end, rate, *_ in moves:
        generator[end, start] += rate
        generator[start, start] -= rate
    system = generator.copy()
    system[-1] = 1.0
    prob = np.linalg.solve(system, np.array([0.0, 0.0, 0.0, 1.0]))
    assert np.max(np.abs(generator @ prob)) < 1e-12
    flux = dict.fromkeys("LRg", 0.0)
    heat = dict.fromkeys("LRg", 0.0)
    for start, end, rate, res, sign, q in moves:
        flux[res] += sign * rate * prob[start]
        heat[res] += sign * q * rate * prob[start]
    return prob, flux, heat


def cycle_parts(f0, f1, g0, g1):
    """Numerator and the four weights of the derived cycle flux."""
    top = f0 * (1 - f1) * g1 * (1 - g0) - f1 * (1 - f0) * g0 * (1 - g1)
    weights = np.array([f1 * g0 + (1 - f1) * g1,
                        1 - f0 * g0 - (1 - f0) * g1,
                        g1 * f0 + (1 - g1) * f1,
                        1 - g0 * f0 - (1 - g0) * f1])
    return top, weights


def selectivity(r):
    (l0, l1), (r0, r1) = r["L"], r["R"]
    return (l0 * r1 - l1 * r0) / ((l0 + r0) * (l1 + r1))


# ---- tests on random parameters, energies in units of k*Ts ----
rng = np.random.default_rng(7)
for trial in range(200):
    es, eg = rng.uniform(-2, 1, 2)
    ec, tg = rng.uniform(0.5, 3), rng.uniform(1.5, 4)
    leads = {"L": rng.uniform(0.1, 2, 2), "R": rng.uniform(0.1, 2, 2)}
    gate = rng.uniform(0.1, 2, 2)
    f0, f1 = fermi(es, 1), fermi(es + ec, 1)
    g0, g1 = fermi(eg, tg), fermi(eg + ec, tg)
    total = leads["L"] + leads["R"]
    top, weights = cycle_parts(f0, f1, g0, g1)
    K = top / np.sum(weights / np.concatenate([total, gate]))
    prob, flux, heat = stationary(es, eg, ec, 1, tg, leads, gate)
    assert K > 0 and np.all(weights > 0)
    assert np.isclose(heat["g"], ec * K, rtol=1e-7, atol=1e-13)
    lam = selectivity(leads)
    assert abs(flux["L"] * ec / heat["g"] - lam) < 1e-7
    assert abs(lam) < 1
    # forward and backward products differ by the thermal factor
    forward = f0 * (1 - f1) * g1 * (1 - g0)
    backward = f1 * (1 - f0) * g0 * (1 - g1)
    assert np.isclose(forward / backward, np.exp(ec * (1 - 1 / tg)))
    # twofold degeneracy leaves the ratio alone
    _, fl2, he2 = stationary(es, eg, ec, 1, tg, leads, gate, degeneracy=2)
    assert abs(fl2["L"] * ec / he2["g"] - lam) < 1e-7
    # equal temperatures: Gibbs state and no heat; cold gate: reversed heat
    p_eq, fl_eq, he_eq = stationary(es, eg, ec, 1, 1, leads, gate)
    gibbs = np.exp(-np.array([0, es, es + eg + ec, eg]))
    assert np.allclose(p_eq, gibbs / gibbs.sum(), atol=1e-12)
    assert abs(he_eq["g"]) < 1e-12 and abs(fl_eq["L"]) < 1e-12
    _, _, he_cold = stationary(es, eg, ec, 1, 0.6, leads, gate)
    assert he_cold["g"] < 0
    # same relative dependence on n in both leads: heat but no current
    alike = {"L": leads["L"], "R": 3 * leads["L"]}
    _, fl0, he0 = stationary(es, eg, ec, 1, tg, alike, gate)
    assert abs(fl0["L"]) < 1e-12 and he0["g"] > 1e-6
    # optimal filter and its mirror image
    best = {"L": [leads["L"][0], 0], "R": [0, leads["R"][1]]}
    mirror = {"L": best["R"], "R": best["L"]}
    _, flm, hem = stationary(es, eg, ec, 1, tg, mirror, gate)
    assert abs(flm["L"] * ec / hem["g"] + 1) < 1e-7
    # optimal filter under load: flux formula, fixed ratio, energy balance
    load = 0.5 * ec * (1 - 1 / tg)
    _, flb, heb = stationary(es, eg, ec, 1, tg, best, gate, bias=load)
    topb, wb = cycle_parts(fermi(es + load / 2, 1),
                           fermi(es + ec - load / 2, 1), g0, g1)
    Kb = topb / np.sum(wb / np.array([best["L"][0], best["R"][1], *gate]))
    assert np.isclose(flb["L"], Kb, rtol=1e-7, atol=1e-13)
    assert abs(flb["L"] * ec / heb["g"] - 1) < 1e-7
    assert np.isclose(sum(heb.values()), load * flb["L"], atol=1e-12)

# ---- worked example: germanium hole dots, rough typical values ----
meV = 1e-3 * const.e
k_meV = const.k / meV
E_C, eps_s, eps_g = 0.10, -0.04, -0.05        # meV, from the Fermi level
Ts, Tg, rate = 0.5, 1.0, 1.0                  # K, K, 1/ns
kTs, kTg = k_meV * Ts, k_meV * Tg
gate = [rate, rate]


def filters(leak):
    return {"L": [rate, leak * rate], "R": [leak * rate, rate]}


def run(leak, bias=0.0, degeneracy=1):
    return stationary(eps_s, eps_g, E_C, kTs, kTg, filters(leak), gate,
                      bias, degeneracy)


def to_pA(flux):
    return flux * 1e9 * const.e * 1e12


def to_fW(heat):
    return heat * 1e9 * meV * 1e15


f0, f1 = fermi(eps_s, kTs), fermi(eps_s + E_C, kTs)
g0, g1 = fermi(eps_g, kTg), fermi(eps_g + E_C, kTg)
top, weights = cycle_parts(f0, f1, g0, g1)
D = weights.sum() / rate
prob, flux, heat = run(0.0)
assert np.isclose(flux["L"], top / D, rtol=1e-9)
print(f"E_C = {E_C:.2f} meV, eps_s = {eps_s:.2f}, eps_g = {eps_g:.2f} meV")
print(f"Ts = {Ts} K, Tg = {Tg} K, tunnel rates = {rate} /ns")
print(f"k*Ts = {kTs:.4f} meV, k*Tg = {kTg:.4f} meV")
print(f"f0 = {f0:.4f}, f1 = {f1:.4f}")
print(f"g0 = {g0:.4f}, g1 = {g1:.4f}")
print(f"forward product  = {f0*(1-f1)*g1*(1-g0):.5f}")
print(f"backward product = {f1*(1-f0)*g0*(1-g1):.5f}")
print(f"their ratio = {np.exp(E_C*(1/kTs-1/kTg)):.4f}")
print(f"N = {top:.5f}")
print("weights of 1/G0, 1/G1, 1/g0, 1/g1 rates:",
      " ".join(f"{w:.4f}" for w in weights))
print(f"D = {D:.4f} ns")
print("p00, p10, p11, p01 =", " ".join(f"{p:.4f}" for p in prob))
print(f"cycle flux K = {flux['L']*1e3:.3f} per microsecond")
print(f"charge current I = {to_pA(flux['L']):.3f} pA")
print(f"gate heat J = {to_fW(heat['g']):.4f} fW")
print(f"I/J = {to_pA(flux['L'])/to_fW(heat['g']):.3f} pA/fW")
print(f"I/J in units of e/E_C = {flux['L']*E_C/heat['g']:.6f}")
print(f"heat into L = {-to_fW(heat['L']):.4f} fW")
print(f"heat into R = {-to_fW(heat['R']):.4f} fW")

# load: voltage that stops the current, and half of it
stop = brentq(lambda v: run(0.0, v)[1]["L"], 0, E_C, xtol=1e-14)
carnot = 1 - Ts / Tg
assert abs(stop - E_C * carnot) < 1e-9
_, fl_half, he_half = run(0.0, stop / 2)
power = stop / 2 * fl_half["L"]
assert np.isclose(power / he_half["g"], carnot / 2, rtol=1e-7)
print(f"Carnot efficiency = {carnot:.3f}")
print(f"stopping voltage = {stop*1e3:.3f} microvolt")
print(f"half of it: I = {to_pA(fl_half['L']):.3f} pA")
print(f"half of it: J = {to_fW(he_half['g']):.4f} fW")
print(f"half of it: power = {to_fW(power):.4f} fW")
print(f"half of it: efficiency = {power/he_half['g']:.4f}")

# leaky filters: unwanted rates are a fraction of the wanted ones
for leak in (0.0, 0.1, 0.3, 1.0):
    _, fl, he = run(leak)
    ratio = fl["L"] * E_C / he["g"]
    assert abs(ratio - (1 - leak) / (1 + leak)) < 1e-9
    print(f"leak {leak:.1f}: I = {round(to_pA(fl['L']), 3)+0.0:.3f} pA, "
          f"J = {to_fW(he['g']):.4f} fW, Lam = {round(ratio, 4)+0.0:.4f}")
stop_leaky = brentq(lambda v: run(0.1, v)[1]["L"], 0, E_C, xtol=1e-14)
heat_leaky = run(0.1, stop_leaky)[2]["g"]
assert 0 < stop_leaky < stop and heat_leaky > 1e-6
_, fl, he = run(0.1, stop_leaky / 2)
ratio_loaded = fl["L"] * E_C / he["g"]
assert abs(ratio_loaded - selectivity(filters(0.1))) > 0.01
print(f"leak 0.1: stopping voltage = {stop_leaky*1e3:.2f} microvolt")
print(f"leak 0.1: J when stopped = {to_fW(heat_leaky):.4f} fW")
print(f"leak 0.1, half stopping voltage: I*E_C/(e*J) = {ratio_loaded:.4f}")

# ---- size of what the model leaves out ----
broadening = const.hbar * rate * 1e9 / meV
_, fl2, he2 = run(0.0, degeneracy=2)
mass, diameter, charging = 0.06, 100.0, 1.5   # m_e, nm, meV: rough values
area = np.pi * (diameter * 1e-9 / 2) ** 2
spacing = 2 * np.pi * const.hbar**2 / (mass * const.m_e * area) / meV
excited = np.exp(-spacing / kTg)
double = np.exp(-(charging + min(eps_s, eps_g)) / kTg)
# heat through one open channel, per spin: closed form against quadrature
channel = np.pi**2 * const.k**2 / (6 * const.h) * (Tg**2 - Ts**2)
integral = quad(lambda x: x * (fermi(x, kTg) - fermi(x, kTs)),
                -40 * kTg, 40 * kTg, points=[0.0], limit=200)[0]
assert np.isclose(channel, integral * meV**2 / const.h, rtol=1e-6)
print(f"broadening hbar*rate = {broadening*1e3:.3f} microeV")
print(f"broadening / k*Ts = {broadening/kTs:.4f}")
print(f"twofold levels: I = {to_pA(fl2['L']):.3f} pA, "
      f"J = {to_fW(he2['g']):.4f} fW")
print(f"twofold levels: I*E_C/(e*J) = {fl2['L']*E_C/he2['g']:.6f}")
print(f"rough hole mass = {mass} m_e, dot diameter = {diameter:.0f} nm")
print(f"mean orbital spacing = {spacing:.2f} meV")
print(f"thermal factor for a gap of that size at Tg = {excited:.1e}")
print(f"rough charging energy of one dot = {charging} meV")
print(f"double-occupation factor at Tg = {double:.1e}")
print(f"heat through one open channel = {channel*1e15:.1f} fW")
print(f"that heat / J = {channel*1e15/to_fW(heat['g']):.0f}")
print("all good")
```

Output:

```
E_C = 0.10 meV, eps_s = -0.04, eps_g = -0.05 meV
Ts = 0.5 K, Tg = 1.0 K, tunnel rates = 1.0 /ns
k*Ts = 0.0431 meV, k*Tg = 0.0862 meV
f0 = 0.7167, f1 = 0.1990
g0 = 0.6411, g1 = 0.3589
forward product  = 0.07394
backward product = 0.02317
their ratio = 3.1914
N = 0.05077
weights of 1/G0, 1/G1, 1/g0, 1/g1 rates: 0.4150 0.4388 0.3848 0.4691
D = 1.7077 ns
p00, p10, p11, p01 = 0.1674 0.3187 0.1320 0.3819
cycle flux K = 29.731 per microsecond
charge current I = 4.763 pA
gate heat J = 0.4763 fW
I/J = 10.000 pA/fW
I/J in units of e/E_C = 1.000000
heat into L = 0.1905 fW
heat into R = 0.2858 fW
Carnot efficiency = 0.500
stopping voltage = 50.000 microvolt
half of it: I = 2.519 pA
half of it: J = 0.2519 fW
half of it: power = 0.0630 fW
half of it: efficiency = 0.2500
leak 0.0: I = 4.763 pA, J = 0.4763 fW, Lam = 1.0000
leak 0.1: I = 4.083 pA, J = 0.4990 fW, Lam = 0.8182
leak 0.3: I = 2.899 pA, J = 0.5385 fW, Lam = 0.5385
leak 1.0: I = 0.000 pA, J = 0.6351 fW, Lam = 0.0000
leak 0.1: stopping voltage = 32.34 microvolt
leak 0.1: J when stopped = 0.2406 fW
leak 0.1, half stopping voltage: I*E_C/(e*J) = 0.5560
broadening hbar*rate = 0.658 microeV
broadening / k*Ts = 0.0153
twofold levels: I = 6.216 pA, J = 0.6216 fW
twofold levels: I*E_C/(e*J) = 1.000000
rough hole mass = 0.06 m_e, dot diameter = 100 nm
mean orbital spacing = 1.02 meV
thermal factor for a gap of that size at Tg = 7.6e-06
rough charging energy of one dot = 1.5 meV
double-occupation factor at Tg = 4.9e-08
heat through one open channel = 354.9 fW
that heat / J = 745
all good
```
